# Electron Counting Does Not Select the Ground-State Surface Reconstruction: a program that tests the result

```python
# RESULT UNDER TEST: satisfying the electron counting rule does not make a
# surface structure the one of lowest surface free energy. A metallic,
# metal-rich structure that violates the rule can lie lower.
#
# Model, per 2x2 cell of a triangular surface lattice (energies in eV):
#   n      metal atoms placed on top of the 4 surface cations
#   q      electrons per cation dangling bond (3/4 for Ga on GaN(0001))
#   V      coupling of a dangling bond to the metal atom above it
#   t      lateral hopping is -t between neighbouring metal atoms
#   phi_b  repulsion per vertical bond; phi_m repulsion per metal pair
#   mu     metal chemical potential, zero = free metal atom
# Each metal atom has one active orbital and one active electron; its inert
# s pair is left out. Both orbital levels are zero. Spin is degenerate.
# Surface free energy per cell relative to the bare surface: E_n - n*mu.

from fractions import Fraction as F
import numpy as np

V, t, phi_m = 2.0, 0.5, 0.05
weak_rep, strong_rep = 1.0, 2.0
MESH = 24
NEIGHBOURS = [(1, 0), (0, 1), (1, -1), (-1, 0), (0, -1), (-1, 1)]
SITES = [(0, 0), (1, 0), (0, 1), (1, 1)]


def slab_leftover(bilayers):
    """Electrons left on top of a 1x1 GaN slab after filling all bonds."""
    electrons = F(3, 4)                  # saturating pseudo-hydrogen below
    bonds = 1                            # its bond to the bottom N
    for layer in range(bilayers):
        electrons += 3 + 5
        bonds += 3                       # Ga-N bonds within the bilayer
        if layer > 0:
            bonds += 1                   # bond to the bilayer below
    return electrons - 2 * bonds


def surface_bands(n, coupling, hopping, mesh=MESH):
    """Bands of the 2x2 cell and number of neighbouring metal pairs."""
    k = 2 * np.pi * np.arange(mesh) / mesh
    k1, k2 = [x.ravel() for x in np.meshgrid(k, k, indexing="ij")]
    h = np.zeros((mesh * mesh, 4 + n, 4 + n), complex)
    occupied = {SITES[i]: i for i in range(n)}
    contacts = 0
    for site, i in occupied.items():
        h[:, i, 4 + i] += coupling
        h[:, 4 + i, i] += coupling
        for dx, dy in NEIGHBOURS:
            x, y = site[0] + dx, site[1] + dy
            j = occupied.get((x % 2, y % 2))
            if j is not None:
                phase = np.exp(1j * (k1 * (x // 2) + k2 * (y // 2)))
                h[:, 4 + i, 4 + j] -= hopping * phase
                contacts += 1
    assert np.allclose(h, np.conj(np.swapaxes(h, 1, 2)))
    return np.linalg.eigvalsh(h), contacts // 2


def fill(levels, electrons_per_cell, cells):
    """Energy per cell and Fermi energy from filling the lowest levels."""
    pairs = electrons_per_cell * cells / 2
    count = int(round(pairs))
    assert abs(pairs - count) < 1e-10
    ordered = np.sort(np.ravel(levels))
    energy = 2 * ordered[:count].sum() / cells
    fermi = (ordered[count - 1] + ordered[count]) / 2
    return energy, fermi


def electronic_energies(q, coupling, hopping, mesh=MESH):
    energies, pairs = [], []
    for n in range(5):
        bands, contacts = surface_bands(n, coupling, hopping, mesh)
        if n == 0:
            energies.append(0.0)         # all dangling-bond levels are zero
        else:
            energies.append(fill(bands, 4 * q + n, mesh**2)[0])
        pairs.append(contacts)
    return np.array(energies), np.array(pairs)


def reservoir_energy(lattice, mesh):
    """Half-filled band energy plus pair repulsion, per metal atom."""
    k = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
    if lattice == "sheet":
        a, b = np.meshgrid(k, k, indexing="ij")
        phases = [a, b, a - b]
    else:
        a, b, c = np.meshgrid(k, k, k, indexing="ij")
        phases = {"sc": [a, b, c], "bcc": [a, b, c, a + b + c],
                  "fcc": [a, b, c, a - b, b - c, c - a]}[lattice]
    band = -2 * t * sum(np.cos(p) for p in phases)
    z = 2 * len(phases)
    band_energy = fill(band, 1, band.size)[0]
    assert -band_energy <= np.sqrt(z) * t + 1e-10
    return band_energy + z * phi_m / 2


# --- Electron counts of GaN(0001) structures ---------------------------
leftover = slab_leftover(6)
assert all(slab_leftover(m) == leftover for m in range(1, 12))
available_n = 4 * leftover + 5
available_ga = 4 * leftover + 3
surplus_n = available_n - 2 * (3 + 1)    # three bonds, one N lone pair
surplus_ga = available_ga - 2 * 3        # three bonds
assert surplus_n == 0 and surplus_ga == 0
monolayer_count = leftover + 3
bilayer_count = 3 * leftover + 3 * (3 + 4)
assert monolayer_count % 2 != 0 and bilayer_count % 2 != 0
q_gan = float(leftover)

# --- Isolated vertical bonds: binding continues past the counting point --
bond_only, _ = electronic_energies(q_gan, V, 0.0)
bond_steps = np.diff(bond_only)
assert np.allclose(bond_steps, [-2 * V, -2 * V, -2 * V, -V], atol=1e-9)

# --- Full model ---------------------------------------------------------
electronic, pairs = electronic_energies(q_gan, V, t)
finer, _ = electronic_energies(q_gan, V, t, 36)
assert np.max(np.abs(electronic - finer)) < 3e-3   # k-mesh error
coverage = np.arange(5)


def total_energy(phi_b):
    return electronic + coverage * phi_b + pairs * phi_m


# The monolayer from its primitive-cell dispersion, filled independently.
kp = 2 * np.pi * np.arange(2 * MESH) / (2 * MESH)
ka, kb = np.meshgrid(kp, kp, indexing="ij")
eps = -2 * t * (np.cos(ka) + np.cos(kb) + np.cos(ka - kb))
root = np.sqrt(eps**2 / 4 + V**2)
primitive, _ = fill([eps / 2 - root, eps / 2 + root],
                    q_gan + 1, eps.size)
assert abs(4 * primitive - electronic[4]) < 1e-8

# Gap of the counting structure and metallicity of the monolayer.
bands3, _ = surface_bands(3, V, t)
bands4, _ = surface_bands(4, V, t)
gap = bands3[:, 3].min() - bands3[:, 2].max()
gap_formula = np.sqrt(V**2 + t**2) - t
assert abs(gap - gap_formula) < 1e-8
_, fermi3 = fill(bands3, 6, MESH**2)
_, fermi4 = fill(bands4, 7, MESH**2)
assert bands4[:, 3].min() < fermi4 < bands4[:, 3].max()
half_window = 0.1


def density_of_states(bands, fermi):
    inside = np.sum(np.abs(bands - fermi) < half_window)
    return 2 * inside / len(bands) / (2 * half_window)


dos3 = density_of_states(bands3, fermi3)
dos4 = density_of_states(bands4, fermi4)
assert dos3 == 0 and dos4 > 0

# The kink follows the dangling-bond filling.
kinks = {}
for q in (0.25, 0.5, 0.75):
    e, p = electronic_energies(q, V, t)
    e = e + coverage * weak_rep + p * phi_m
    second_difference = e[2:] - 2 * e[1:-1] + e[:-2]
    kinks[q] = (1 + int(np.argmax(second_difference)),
                second_difference.max())
    assert kinks[q][0] == round(4 * q)

# --- Metal reservoir ----------------------------------------------------
reservoir = {name: reservoir_energy(name, 40)
             for name in ("sheet", "sc", "bcc", "fcc")}
for name in reservoir:
    # k-mesh error; the two-dimensional mesh has fewer points
    assert abs(reservoir[name] - reservoir_energy(name, 48)) < 5e-3
best_lattice = min(reservoir, key=reservoir.get)
mu_bulk = reservoir[best_lattice]
mu_lower_bound = min(-np.sqrt(z) * t + z * phi_m / 2
                     for z in range(1, 13))
assert mu_lower_bound <= mu_bulk

# --- Surface free energies and the two opposite outcomes -----------------
weak, strong = total_energy(weak_rep), total_energy(strong_rep)
mu_star_weak = weak[4] - weak[3]
mu_star_strong = strong[4] - strong[3]
gamma_weak = weak - coverage * mu_bulk
gamma_strong = strong - coverage * mu_bulk
assert mu_star_weak < mu_lower_bound      # holds for any such reservoir
assert np.argmin(gamma_weak) == 4
assert np.argmin(gamma_strong) == 3
phi_critical = mu_bulk - (total_energy(0.0)[4] - total_energy(0.0)[3])
assert weak_rep < phi_critical < strong_rep

# Stability ranges from direct minimization over all coverages.
mu_scan = np.linspace(-4.0, mu_bulk, 6001)
winner = np.argmin(weak[:, None] - coverage[:, None] * mu_scan, axis=0)
assert set(winner) == {0, 3, 4}
mu_enter3 = mu_scan[np.argmax(winner == 3)]
mu_enter4 = mu_scan[np.argmax(winner == 4)]
scan_step = mu_scan[1] - mu_scan[0]
assert abs(mu_enter3 - weak[3] / 3) <= scan_step
assert abs(mu_enter4 - mu_star_weak) <= scan_step

# --- Printed results ------------------------------------------------------
print("GaN(0001) electron counts")
print(f"left per surface Ga: {leftover} electron")
print(f"2x2 N adatom: available {available_n}, surplus {surplus_n}")
print(f"2x2 Ga adatom: available {available_ga}, surplus {surplus_ga}")
print(f"Ga monolayer, per 1x1 cell: {monolayer_count} electrons")
print(f"Ga bilayer, per root3 x root3 cell: {bilayer_count} electrons")
print("Model inputs")
print(f"V = {V:.2f} eV, t = {t:.2f} eV, phi_m = {phi_m:.2f} eV")
print(f"phi_b = {weak_rep:.2f} eV (weak), {strong_rep:.2f} eV (strong)")
print("Electronic energy steps at t = 0, atoms 1 to 4 (eV)")
print("  " + "  ".join(f"{x:.3f}" for x in bond_steps))
print("Electronic energy steps with hopping, atoms 1 to 4 (eV)")
print("  " + "  ".join(f"{x:.3f}" for x in np.diff(electronic)))
print("Per 2x2 cell: n, metal pairs, E electronic, E weak, E strong (eV)")
for n in range(5):
    print(f"  {n}  {pairs[n]:2d}  {electronic[n]:8.3f}"
          f"  {weak[n]:8.3f}  {strong[n]:8.3f}")
print(f"gap at n = 3: {gap:.3f} eV")
print(f"Fermi energy at n = 4: {fermi4:.3f} eV")
print(f"states at Fermi energy, n = 3: {dos3:.2f} per eV per 2x2 cell")
print(f"states at Fermi energy, n = 4: {dos4:.2f} per eV per 2x2 cell")
print("Kink for weak repulsion: q, position n, size (eV)")
for q, (position, size) in kinks.items():
    print(f"  {q:.2f}  {position}  {size:.3f}")
print("Reservoir energy per atom (eV)")
for name, value in reservoir.items():
    print(f"  {name}: {value:.3f}")
print(f"mu_bulk = {mu_bulk:.3f} eV, from {best_lattice}")
print(f"lower bound on mu_bulk, up to 12 neighbours:"
      f" {mu_lower_bound:.3f} eV")
print(f"weak repulsion: n = 3 becomes stable at mu = {weak[3] / 3:.3f} eV")
print(f"weak repulsion: mu* = {mu_star_weak:.3f} eV")
print(f"strong repulsion: mu* = {mu_star_strong:.3f} eV")
print(f"critical phi_b = {phi_critical:.3f} eV")
print("Surface free energy at mu_bulk: n, weak, strong (eV per 2x2 cell)")
for n in range(5):
    print(f"  {n}  {gamma_weak[n]:8.3f}  {gamma_strong[n]:8.3f}")
print(f"n = 4 minus n = 3, weak: {gamma_weak[4] - gamma_weak[3]:.3f} eV")
print(f"n = 4 minus n = 3, strong:"
      f" {gamma_strong[4] - gamma_strong[3]:.3f} eV")
print("finished without a failed check")
```

Printed output:

```
GaN(0001) electron counts
left per surface Ga: 3/4 electron
2x2 N adatom: available 8, surplus 0
2x2 Ga adatom: available 6, surplus 0
Ga monolayer, per 1x1 cell: 15/4 electrons
Ga bilayer, per root3 x root3 cell: 93/4 electrons
Model inputs
V = 2.00 eV, t = 0.50 eV, phi_m = 0.05 eV
phi_b = 1.00 eV (weak), 2.00 eV (strong)
Electronic energy steps at t = 0, atoms 1 to 4 (eV)
  -4.000  -4.000  -4.000  -2.000
Electronic energy steps with hopping, atoms 1 to 4 (eV)
  -4.000  -4.124  -4.242  -2.908
Per 2x2 cell: n, metal pairs, E electronic, E weak, E strong (eV)
  0   0     0.000     0.000     0.000
  1   0    -4.000    -3.000    -2.000
  2   2    -8.124    -6.024    -4.024
  3   6   -12.365    -9.065    -6.065
  4  12   -15.274   -10.674    -6.674
gap at n = 3: 1.562 eV
Fermi energy at n = 4: -1.486 eV
states at Fermi energy, n = 3: 0.00 per eV per 2x2 cell
states at Fermi energy, n = 4: 11.75 per eV per 2x2 cell
Kink for weak repulsion: q, position n, size (eV)
  0.25  1  1.577
  0.50  2  1.543
  0.75  3  1.434
Reservoir energy per atom (eV)
  sheet: -0.838
  sc: -0.852
  bcc: -0.830
  fcc: -1.008
mu_bulk = -1.008 eV, from fcc
lower bound on mu_bulk, up to 12 neighbours: -1.432 eV
weak repulsion: n = 3 becomes stable at mu = -3.022 eV
weak repulsion: mu* = -1.608 eV
strong repulsion: mu* = -0.608 eV
critical phi_b = 1.600 eV
Surface free energy at mu_bulk: n, weak, strong (eV per 2x2 cell)
  0     0.000     0.000
  1    -1.992    -0.992
  2    -4.007    -2.007
  3    -6.040    -3.040
  4    -6.640    -2.640
n = 4 minus n = 3, weak: -0.600 eV
n = 4 minus n = 3, strong: 0.400 eV
finished without a failed check
```
